Spin injection into a semiconductor through a transparent and a tunnel contact

**Problem**

Electrons pass from a ferromagnet F through a flat contact into a nonmagnetic semiconductor N. The spin resistances are r_F = 4×10⁻¹⁵ Ω m² and r_N = 4×10⁻⁹ Ω m². The polarizations of the ferromagnet and of the tunnel contact are β = γ = 0.5. Find the polarization of the current entering the semiconductor (a) for a transparent contact and (b) for a tunnel contact with r_b = 4×10⁻⁹ Ω m². Explain the difference.

**Definitions and assumptions**

Let x point along the electron flow, with F at x < 0 and N at x > 0. Count j as the electron particle flux times e, so that j is positive. The spin channels carry j↑ and j↓, with j↑ + j↓ = j. The local current polarization is

p(x) = (j↑ − j↓)/j,

and the quantity asked for is P = p(0). "Up" is the spin that F conducts better.

The channel resistivities and the channel resistances of the contact (resistance times area) are

F: ρ↑ = 2(1 − β)ρ_F, ρ↓ = 2(1 + β)ρ_F
N: ρ↑ = ρ↓ = 2ρ_N
contact: r↑ = 2(1 − γ)r_b, r↓ = 2(1 + γ)r_b.

A spin resistance is the resistivity parameter times the spin diffusion length: r_F = ρ_F l_F and r_N = ρ_N l_N.

In N, two equal channels in parallel give the ordinary resistivity ρ_N. In F they give

ρ↑ρ↓/(ρ↑ + ρ↓) = 4(1 − β²)ρ_F²/(4ρ_F) = (1 − β²)ρ_F,

so ρ_F is somewhat larger than the measured resistivity. In the same way, a contact whose two channels feel a common voltage has the resistance-area product (1 − γ²)r_b. The 4×10⁻⁹ Ω m² of the problem is read as r_b; the other reading is worked out below.

The model is one-dimensional, with collinear spins and linear response. Both layers are much thicker than their spin diffusion lengths, and no spin flips occur inside the contact. Spin drift in N is neglected until Variation 2.

**Hints**

1. Give each spin its own electrochemical potential, V↑ and V↓ in volts. What equation does the splitting Δ = V↑ − V↓ obey inside a layer?
2. Far inside F the current has polarization β. If it has another value P at the contact, what splitting must exist at the edge of F? What splitting does N need in order to carry P?
3. Apply Ohm's law to each channel of the contact and subtract.
4. For the transparent contact, ask how large a splitting F could supply at most.

**Solution**

*Step 1: the splitting inside a layer.* Ohm's law for each channel is

dV↑/dx = −ρ↑ j↑, dV↓/dx = −ρ↓ j↓.

Spin flips transfer electrons from the channel of higher potential to the other. To linear order the transfer is proportional to Δ, with a coefficient g:

dj↑/dx = −gΔ, dj↓/dx = +gΔ.

The sum of these two is zero, so j is conserved. Subtracting the two Ohm's laws gives

dΔ/dx = −(ρ↑ j↑ − ρ↓ j↓). (1)

Differentiating once more and inserting the spin-flip terms,

d²Δ/dx² = −ρ↑(−gΔ) + ρ↓(gΔ) = (ρ↑ + ρ↓)gΔ = Δ/l²,

with 1/l² = (ρ↑ + ρ↓)g. The splitting therefore varies as exp(±x/l), and in a thick layer the solution that dies out away from the contact is the one to keep.

*Step 2: the ferromagnet.* From the definition of p, j↑ = (1 + p)j/2 and j↓ = (1 − p)j/2. Hence

ρ↑ j↑ − ρ↓ j↓ = ρ_F j[(1 − β)(1 + p) − (1 + β)(1 − p)]
= ρ_F j[1 + p − β − βp − 1 + p − β + βp]
= 2ρ_F j(p − β).

Equation (1) becomes

dΔ/dx = 2ρ_F j(β − p). (2)

Deep in F the splitting vanishes and p = β, as it should. Near the contact Δ = Δ_F exp(x/l_F), whose slope at x = 0 is Δ_F/l_F. Setting this equal to (2) at p = P,

Δ_F = 2r_F(β − P)j. (3)

A ferromagnet whose current leaves with less than its bulk polarization must have a positive splitting at its edge.

*Step 3: the semiconductor.* Equation (2) holds in N with β = 0 and ρ_F replaced by ρ_N:

dΔ/dx = −2ρ_N j p.

Here Δ = Δ_N exp(−x/l_N), with slope −Δ_N/l_N at the contact. Therefore

Δ_N = 2r_N P j, p(x) = P exp(−x/l_N). (4)

The spin resistance r_N thus measures the splitting that N requires per unit of spin current.

*Step 4: the contact.* Each channel loses the voltage r↑j↑ or r↓j↓ on crossing. Subtracting the two drops, with the algebra of Step 2 and r_b, γ in place of ρ_F, β,

Δ_F − Δ_N = r↑ j↑ − r↓ j↓ = 2r_b(P − γ)j. (5)

*Step 5: elimination.* Put (3) and (4) into (5) and divide by 2j:

r_F(β − P) − r_N P = r_b(P − γ).

Collect the terms with P on one side:

βr_F + γr_b = P(r_F + r_N + r_b),

so that

P = (βr_F + γr_b)/(r_F + r_N + r_b). (6)

The numerator contains the two spin-selective elements, each weighted by its polarization. The semiconductor appears in the denominator alone, because it selects no spin.

*(a) Transparent contact.* With r_b = 0,

P = βr_F/(r_F + r_N) = 0.5 × 4×10⁻¹⁵/(4.000004×10⁻⁹) = 5.0×10⁻⁷,

or 5.0×10⁻⁵ %.

*(b) Tunnel contact.* With r_b = 4×10⁻⁹ Ω m², r_F is negligible in both numerator and denominator:

P = 0.5 × 4×10⁻⁹/(8×10⁻⁹) = 0.25,

or 25 %. The tunnel contact raises the polarization by a factor of 5.0×10⁵.

As a check on (6), both layers were replaced by a ladder of resistors: two rails for the spins, with rungs for the spin flips, 4000 cells per layer over 15 diffusion lengths. Solving Kirchhoff's laws for this ladder gave 5.00000×10⁻⁷ and 0.250000 for the two contacts.

**Why the transparent contact fails**

Without contact resistance, (5) forces Δ_F = Δ_N. By (3), the splitting that F can supply while P lies between 0 and β is at most 2r_Fβj. Take j = 100 A/cm² = 10⁶ A/m². The limit is then

2 × 4×10⁻¹⁵ × 0.5 × 10⁶ V = 4×10⁻⁹ V = 4×10⁻⁶ mV.

By (4), this splitting drives a polarization of only 4×10⁻⁹/(2 × 4×10⁻⁹ × 10⁶) = 5×10⁻⁷ in N. The polarization is lost before the electrons reach the semiconductor. From (2) and (3), inside F

p(x) = β − (β − P)exp(x/l_F),

so it falls from 0.5 to nearly zero within a few l_F of the contact, through spin flips in the ferromagnet.

The tunnel contact removes the condition Δ_F = Δ_N. At the same current density, its channel voltages are

up: r↑ j↑ = 2 × 0.5 × 4×10⁻⁹ × 0.625×10⁶ V = 2.5 mV
down: r↓ j↓ = 2 × 1.5 × 4×10⁻⁹ × 0.375×10⁶ V = 4.5 mV.

Down electrons lose 2.0 mV more than up electrons. This difference is the splitting that N needs, 2r_N P j = 2.0 mV, while F contributes almost nothing. The barrier must therefore be spin-selective as well as resistive: if γ = 0, equation (6) gives P = βr_F/(r_F + r_N + r_b), which is even smaller than for the transparent contact.

**Limits and other readings**

If r_b is much larger than both r_N and r_F, then P → γ, and the bulk polarization of F no longer matters. If r_b = 0 and r_F = r_N, then P = β/2. Transparency is thus not harmful in itself; what ruins case (a) is the ratio r_N/r_F = 10⁶.

If 4×10⁻⁹ Ω m² is instead the resistance-area product (1 − γ²)r_b, then r_b = 4×10⁻⁹/0.75 = 5.33×10⁻⁹ Ω m², and

P = 0.5 × 5.33/(4 + 5.33) = 0.286.

The conclusion stands, but the second digit depends on the convention.

A more strongly polarized ferromagnet helps case (a) less than one might hope. Hold the measured resistivity (1 − β²)ρ_F and the length l_F fixed, and raise β from 0.5 to 0.99. Then

r_F = 4×10⁻¹⁵ × 0.75/(1 − 0.99²) = 1.51×10⁻¹³ Ω m²,

and P = 0.99 × 1.51×10⁻¹³/(4×10⁻⁹) = 3.7×10⁻⁵. For r_F to reach r_N under the same conditions, 1 − β² would have to fall to 0.75 × 10⁻⁶. In this model a transparent contact therefore needs an almost perfectly polarized metal.

**Comparison with cobalt on n-type GaAs**

The given spin resistances correspond to rough room-temperature parameters for cobalt on lightly doped GaAs:

r_F = 1×10⁻⁷ Ω m × 40 nm = 4×10⁻¹⁵ Ω m²
r_N = 2×10⁻³ Ω m × 2 µm = 4×10⁻⁹ Ω m².

With 5×10¹⁵ electrons per cm³, they imply a mobility of about 6200 cm²/Vs and a spin lifetime of about 0.25 ns, The mobility is typical. The lifetime is optimistic: a D'yakonov–Perel estimate at 300 K gives some tens of picoseconds and a spin diffusion length below 1 µm. The density is about 1 % of the effective density of states of the conduction band, so the electrons are nondegenerate. At a depth of 2 µm the current polarization of case (b) has fallen to 0.25/e = 0.092. The largest channel voltage, 4.5 mV, would give at most 0.045 MV/cm across a barrier 1 nm thick (any built-in field comes on top of it), far below the several MV/cm at which good oxides break down. The value of r_b is harder to realize. At this low density even a perfectly transmitting contact has a resistance-area product (kT/e)/(en v̄/4) ≈ 3×10⁻¹⁰ Ω m², with the mean thermal speed v̄ = 4.2×10⁵ m/s, so r_b = 0 cannot be reached. The product (1 − γ²)r_b = 3×10⁻⁹ Ω m² requires a mean transmission of about 0.1. An oxide 1 nm thick with a barrier of 1 to 3 eV transmits far less and gives roughly 10⁻⁷ to 10⁻⁵ Ω m²; the assumed r_b corresponds to about half a nanometre or less.

The model also assumes that there is no Schottky barrier, whereas a metal on n-type GaAs normally forms one. For a rough barrier height of 0.7 eV, an estimate with thermionic emission and tunnelling through the depletion layer gives these zero-bias resistance-area products for uniformly doped GaAs:

5×10¹⁵ cm⁻³: width 408 nm, 1.2 Ω m²
5×10¹⁸ cm⁻³: width 15.6 nm, 1.6×10⁻⁷ Ω m²
2×10¹⁹ cm⁻³: width 8.9 nm, 1.5×10⁻¹⁰ Ω m².

The first value applies to the lightly doped semiconductor of this problem. It exceeds r_N by more than eight orders of magnitude, so this contact is far from transparent. The other two show how strongly doping lowers the contact resistance. They cannot be combined with r_N = 4×10⁻⁹ Ω m², because uniform heavy doping changes r_N as well. Case (a) is an idealization which isolates the effect of the mismatch.

The depletion layer also affects case (b). Suppose it acts as a spin-independent resistance r_s in series with the tunnel barrier, without spin flips. It adds 2r_s to both contact channels, hence 2r_s P j to the right side of (5) and r_s to the denominator of (6). Neglecting r_F,

P = γr_b/(r_N + r_b + r_s).

At low bias, r_s = 1.2 Ω m² would leave only P = 2×10⁻⁹/1.2 = 1.7×10⁻⁹. To keep most of the 25 %, r_s must be well below r_N + r_b = 8×10⁻⁹ Ω m². A thin, heavily doped surface layer narrows the barrier and lowers r_s, but the values for uniform doping do not apply to it. If the layer is fully depleted, the electrons that tunnel must come from the lightly doped region, where they are few, and r_s is higher than for uniform doping. If the layer is thicker, electrons remain in it. They have a high density of states and a short spin lifetime, and they can relax much of the spin before it reaches the lightly doped region. Doping and thickness are therefore a compromise, which needs a calculation of its own. The barrier estimate above relies on the depletion approximation and a single parabolic band, both crude at the highest doping, omits image-force lowering of the barrier and depends exponentially on its height, so these figures show the scale of the effect and are not predictions for a device. Solving Poisson's equation with the mobile electrons included roughly doubles the two values for heavy doping, a two-band decay constant in the gap lowers them by a factor of 3 to 4, and a barrier 0.1 eV higher raises the first value about fifty-fold. Spin flips at the interface, also omitted, would need a separate model.

**Variation 1: how resistive must the contact be to reach 90 % of γ?**

Keep β = γ and both spin resistances fixed, and set P = 0.9γ in (6). Dividing by γ,

0.9(r_F + r_N + r_b) = r_F + r_b.

Move the terms with r_b to one side:

0.1r_b = 0.9r_N − 0.1r_F, so r_b = 9r_N − r_F ≈ 3.6×10⁻⁸ Ω m².

The first half of γ costs r_b = r_N, and 90 % costs nine times as much. The price is voltage: at a fixed current density the voltage across the contact grows roughly in proportion to r_b. For these parameters a larger r_b thus raises P by less and less, and equation (6) applies only while the bias stays within the range of linear response. At 100 A/cm² this r_b puts 26 mV and 30 mV across the two channels, more than kT/e, so the result holds only at lower current density.

**Variation 2: how much does the electric field in the semiconductor change P?**

The solution gave both channels of N the fixed resistivity 2ρ_N. In fact an excess of up electrons makes the up channel more conductive, so the field carries spin along with the charge. Let s = n↑ − n↓ be the spin density, n the total density, v the drift velocity and D the diffusion constant. The spin flux is vs − D ds/dx. In the steady state its divergence balances relaxation with lifetime τ:

D d²s/dx² − v ds/dx − s/τ = 0.

Insert s = s₀exp(−x/L) and use l_N² = Dτ:

D/L² + v/L − D/l_N² = 0.

The positive root for 1/L is

1/L = (R − a)/l_N, with a = vl_N/(2D) and R = √(1 + a²).

For nondegenerate electrons v = µE and D = µkT/e, where µ is the mobility and E the magnitude of the field; hence a = eEl_N/(2kT). The spin flux at the contact is

vs₀ + Ds₀/L = (Ds₀/l_N)(2a + R − a) = (Ds₀/l_N)(R + a),

and it must equal Pj/e. This fixes s₀ = Pjl_N/[eD(R + a)].

The splitting follows from the channel densities. For |s₀| much smaller than n,

Δ_N = (kT/e)ln(n↑/n↓) ≈ 2(kT/e)s₀/n.

Insert s₀, then use D = µkT/e and ρ_N = 1/(enµ):

Δ_N = 2Pjρ_N l_N/(R + a) = 2r_N(R − a)Pj,

where the last step uses (R + a)(R − a) = 1. Equation (6) therefore survives with r_N replaced by r_N(R − a).

At 100 A/cm² the field is E = jρ_N = 20 V/cm. Over 2 µm this is 4.0 mV, and kT/e = 25.85 mV, so

a = 4.0/(2 × 25.85) = 0.077, R − a = 0.926.

The effective spin resistance is 3.70×10⁻⁹ Ω m², and the tunnel contact gives

P = 0.5 × 4.00/(4.00 + 3.70) = 0.260.

The field carries injected spins away from the contact, so a smaller splitting suffices. If the electrons flow from N into F instead, drift opposes the diffusion of spins away from the contact. The sign of a is reversed, and P = 0.240. In both directions the change is about 4 % of the value without drift. These values keep the contact ohmic. A tunnel current into nondegenerate electrons is nonlinear on the scale kT/e, and at a few millivolts this can matter as much as drift. If the band edge at the interface stays fixed relative to the bulk of N, the values above are unchanged. If it follows the metal, as it largely does behind a thin oxide, the effective spin resistance is multiplied by about exp(∓eV/kT) with V ≈ 3.5 mV, and P becomes about 0.28 for injection and 0.22 for the reverse flow.

The linear form of Δ_N is adequate here. Without drift, the splitting of 2.0 mV corresponds to a density polarization s₀/n of 0.039, much smaller than the current polarization of 0.25. Keeping the full logarithm together with drift gives 0.2596 for injection, against 0.2597 from the linear form. At current densities high enough for a to approach 1, drift is no longer a small correction, and the modified spin resistance must be used from the start. For the contact of case (b) this means about 1300 A/cm², where the contact voltage exceeds kT/e and the current in one direction may saturate near (kT/e)/[(1 − γ²)r_b] ≈ 860 A/cm². The ohmic contact law (5) then fails, and neither form of Δ_N combined with it gives P reliably; the contact needs its own current-voltage law.

The numerical output lists the main values; the remaining ones follow from them by the arithmetic shown, apart from the rough sizes quoted in the caveats.

Table of computed values

```
polarizations beta, gamma: 0.5, 0.5
F resistivity parameter: 1.0e-07 ohm m
F spin diffusion length: 40 nm
N resistivity: 2.0e-03 ohm m
N spin diffusion length: 2.0 um
spin resistance F: 4.00e-15 ohm m2
spin resistance N: 4.00e-09 ohm m2
tunnel contact parameter rb: 4.00e-09 ohm m2
ratio rN/rF: 1.000e+06
P transparent, formula: 5.00000e-07
P transparent, ladder: 5.00000e-07
P tunnel, formula: 0.250000
P tunnel, ladder: 0.250000
P transparent in percent: 5.00e-05 %
P tunnel in percent: 25.00 %
gain tunnel/transparent: 5.0000e+05
rb if 4e-9 is the measured product: 5.333e-09 ohm m2
P tunnel in that reading: 0.2857
measured product if rb is 4e-9: 3.00e-09 ohm m2
rF for beta=0.99, same measured rho: 1.508e-13 ohm m2
P transparent for beta=0.99: 3.731e-05
rb needed for P = 0.9 gamma: 3.600e-08 ohm m2
temperature: 300 K; thermal voltage: 25.85 mV
current density: 100 A/cm2
spin splitting in N, transparent: 4.00e-06 mV
spin splitting in N, tunnel: 2.000 mV
contact voltage, up channel: 2.500 mV
contact voltage, down channel: 4.500 mV
P tunnel 2 um into N: 0.0920
electron density: 5.0e+15 cm^-3
mobility: 6242 cm2/Vs
diffusion constant: 161 cm2/s
spin lifetime: 0.248 ns
field in N: 20.0 V/cm
drift parameter a: 0.0774
P tunnel with drift, injection: 0.2597
P tunnel with drift, extraction: 0.2403
P with drift and nonlinear splitting: 0.2596
density polarization at contact, no drift: 0.0387
density / conduction-band Nc: 0.0115
field in 1 nm barrier: 0.045 MV/cm
Schottky barrier height (rough): 0.7 eV
doping 5e+15 cm^-3: depletion width 408.3 nm, contact 1.2e+00 ohm m2
doping 5e+18 cm^-3: depletion width 15.6 nm, contact 1.6e-07 ohm m2
doping 2e+19 cm^-3: depletion width 8.9 nm, contact 1.5e-10 ohm m2
```
